Appendix. Double injection through filled deep centres: limits, scaling and crossovers of the negative resistance

1. Model and conventions

A slab 0 < x < L has a hole-injecting contact at x = 0 and an electron-injecting contact at x = L. The current density J is positive towards +x, V is the voltage of the hole contact relative to the electron contact, and q is the elementary charge. Deep acceptors of density N_R are all filled with electrons in equilibrium, and ionised shallow donors of density N_R + n₀ leave a free-electron density n₀.

The premises are steady state, constant mobilities μ_n and μ_p, local neutrality, drift without diffusion, uniform temperature, and recombination through the deep centres alone. Thermal emission from the centres is left out. The contacts themselves drop no voltage.

Let n and p be the free densities and p_R the density of centres that hold a hole. With capture cross-sections σ_n and σ_p and thermal speed v, neutrality and the balance of the centres read

n = n₀ + p + p_R,  vσ_n n p_R = vσ_p p (N_R − p_R).  (1)

Four ratios are used: s = σ_n/σ_p, b = μ_n/μ_p, θ = n₀/N_R and the local ratio ρ = p/n. Equation (1) then gives

f ≡ p_R/N_R = ρ/(ρ + s),  ν ≡ n/N_R = (θ + f)/(1 − ρ).  (2)

Two times set the scale of the lifetimes: τ_lo = 1/(vσ_p N_R) and τ_hi = 1/(vσ_n N_R) = τ_lo/s. The hole lifetime, p divided by the recombination rate, is

τ = τ_lo/(1 − f) = τ_lo (1 + ρ/s).  (3)

It rises from τ_lo at ρ → 0 to τ_lo + τ_hi at ρ → 1. For s ≪ 1 the upper value is τ_hi to leading order, and the rise sets in at ρ ≈ s, where holes are still a minority of the free carriers.

2. Dimensional analysis

The hole flux is μ_p pE = (J/q) ρ/(b + ρ). Its decrease along x equals the recombination rate N_R νf/τ_hi. Strong injection at the hole contact sets ρ = 1 at x = 0. Define

J₀ = qN_R L/τ_hi,  V₀ = L²/(μ_p τ_hi),  j = J/J₀.  (4)

Integration from the hole contact to a point with ratio ρ gives x/L = jA(ρ), and the voltage over that stretch is V₀ j² B(ρ), with

A(ρ) = ∫_ρ^1 b dt / [(b + t)² ν(t) f(t)],
B(ρ) = ∫_ρ^1 b dt / [(b + t)³ ν(t)² f(t)].  (5)

From here on ρ denotes the value at x = L. The characteristic is therefore the parametric curve

j = 1/A(ρ),  V/V₀ = B(ρ)/A(ρ)².  (6)

Thus V/V₀ depends on the four groups j, s, b and θ. At fixed groups, voltages scale as L²N_R and currents as L N_R².

For θ = 0 the integrands are explicit:

A = ∫_ρ^1 b(1 − t)(t + s)² dt / [t²(b + t)²],
B = ∫_ρ^1 b(1 − t)²(t + s)³ dt / [t³(b + t)³].  (7)

The sign of the differential resistance follows from (5) and (6). Since dB/dρ = e dA/dρ with e = 1/[ν(b + ρ)], the voltage is stationary where B = eA/2. In physical terms this is

V = E(L)L/2.  (8)

The resistance is negative where V < E(L)L/2 and positive where V > E(L)L/2.

3. Small current: the threshold

Take θ = 0 and ρ ≪ s. The leading terms of (7) are A = s²/(bρ) and B = s³/(2b²ρ²), so the current drops out of V:

V → V_th = V₀/(2s) = L²/(2μ_p τ_lo),  J → 0.  (9)

The field in this limit is E = x/(μ_p τ_lo), whose integral over the slab is V_th.

The next term in A comes from the 1/t part of its integrand, whose coefficient is s[2 − s(1 + 2/b)]/b. With ρ = s²j/b it gives, at fixed s,

V/V_th = 1 − (2sj/b)[2 − s(1 + 2/b)] ln[b/(s²j)] + O(j).  (10)

The voltage therefore falls from threshold if s < 2b/(b + 2) and rises if s > 2b/(b + 2). For s ≫ 1 equation (3) gives a lifetime that changes by the factor 1 + 1/s, and (10) gives a rising voltage.

4. The falling branch for s ≪ 1

Let s → 0 at fixed b and fixed j. The part of A from t of order one tends to

A₀ = ∫_0^1 b(1 − t)/(b + t)² dt = 1 − b ln(1 + 1/b),  (11)

and the corresponding part of B tends to

B₀ = ∫_0^1 b(1 − t)²/(b + t)³ dt = 1/(2b) − A₀.  (12)

The end at small t adds w = s²/(bρ) to A and w²/(2s) to B. Eliminating w gives

V/V_th = (1 − A₀ j)²,  0 < j < 1/A₀.  (13)

The voltage falls along a parabola in the current, and the current scale of the fall is J₀/A₀.

The leading correction keeps the terms of order s in A and s⁰ in B. With Λ = ln(1 + 1/b), these are A = A₀ + w + (2s/b)[ln(bw/s²) − 1 − Λ] and B = w²/(2s) + 3w/b + B₀. The correction to be added to (13) is

s{2B₀ j² − (4/b) j(1 − A₀ j)[ln(b(1/j − A₀)/s²) − 5/2 − Λ]}.  (14)

5. The voltage minimum

At ρ of order s both A and B have reached A₀ and B₀ to leading order. Hence

V_M = C(b) V₀,  C = B₀/A₀²,  J_M = J₀/A₀,  (15)

V_th/V_M = 1/[2sC(b)] = σ_p/(2σ_n C).  (16)

The ratio of cross-sections sets the scale of the voltage ratio, and the mobility ratio sets its prefactor.

Condition (8) locates the minimum inside the range ρ ~ s. There e = (1 + κ)/b with κ = s/ρ, so

κ_M = 2bB₀/A₀ − 1.  (17)

To first order in s, A = A₀ + sα and B = B₀ + sβ, where at κ = κ_M

α = [2 ln(κ/s) − 2 − 2Λ + κ − 1/κ]/b,
β = [3 ln(κ/s) − 9/2 − 3Λ + 3κ + κ²/2 − 1/κ]/b².  (18)

The corrected minimum voltage is

V_M = C V₀ [1 + s(β/B₀ − 2α/A₀)].  (19)

The logarithm makes the leading correction of order s ln(1/s). The corresponding current is J₀/(A₀ + sα).

For larger currents in the limit s → 0, the field obeys dE/dx ∝ (1 + b)/[b(1 − ρ)], with ρ falling along x. The slope of E therefore decreases along x. A field that starts from zero with decreasing slope has a mean above half its end value, so V > E(L)L/2 and the resistance is positive. The two branches meet at J₀/A₀.

6. Large current: the square law

For j → ∞ the whole slab has ρ near 1. Put η = 1 − ρ. The leading terms are

A = b(1 + s)² η²/[2(b + 1)²],  B = b(1 + s)³ η³/[3(b + 1)³].

Keeping the next power of η in both and eliminating η gives

V/V₀ = (4/3)√(j/(2b)) + [1 + s(b + 2)]/[3b(1 + s)²] + O(j^(−1/2)).  (20)

The first term is the square law

J = (9/8) q N_R μ_n μ_p τ_hi V²/L³.  (21)

It contains no σ_p. The second term of (20) is a constant voltage offset, so its relative weight falls as 1/√J.

7. Limits in the mobility ratio

Expansion of (11) and (12) gives the two ends of C(b):

b ≫ 1: C = (4/3)[1 + 7/(12b)],
b ≪ 1: C = 1/(2b) + ln(1/b) − 1.  (22)

The leading terms cross at b = 3/8. For fast electrons V_th/V_M tends to 3/(8s). For slow electrons, with s → 0 taken first, it tends to b/s = μ_n σ_p/(μ_p σ_n). In that limit V_M tends to L²/(2μ_n τ_hi), so the slower carrier sets the minimum voltage.

8. Limits in the residual electron density

With n₀ > 0 the curve starts at the origin. Its current scale is

J_Ω = q b n₀ L/τ_lo,  j_Ω = J_Ω/J₀ = bθ/s.  (23)

Let s → 0 at fixed j_Ω. The end of the integrals at small t now has ν = θ + t/s, and with ℓ = j_Ω(1/j − A₀) the integrals give

V/V_th = (1 − A₀ j)² Φ(ℓ),  Φ(ℓ) = 2(ℓ − 1 + e^(−ℓ))/ℓ².  (24)

For J ≪ J_Ω and j ≪ 1/A₀, ℓ is large and Φ = (2/ℓ)(1 − 1/ℓ). The leading law is ohmic, V = JL/(qμ_n n₀), and its relative correction is −(1 + A₀ j_Ω)J/J_Ω. For ℓ ≪ 1, Φ = 1 − ℓ/3, and (24) approaches (13).

The voltage maximum has two regimes.

Small density, A₀ j_Ω ≪ 1. To first order the loss of voltage is j_Ω/(3j) + 2A₀ j. It is smallest at j = √(j_Ω/(6A₀)), which gives

V_pk = V_th[1 − 2√(2A₀ j_Ω/3)].  (25)

Large density, A₀ j_Ω ≫ 1 with θ ≪ 1. The exponential in (24) drops out and the remaining quadratic in j has the maximum

V_pk = V_th/[2(1 + A₀ j_Ω)].  (26)

The crossover A₀ j_Ω = 1 lies at n₀ = sN_R/(bA₀). 

9. Where neutrality and pure drift set limits

Neutrality. The threshold field E = x/(μ_p τ_lo) needs the uniform space charge ε/(μ_p τ_lo), where ε is the permittivity. At x = L the electron charge is qn = Jμ_p τ_lo/(μ_n L). Their ratio is J_sc/J, with

J_sc = εμ_n L/(μ_p τ_lo)²,  J_sc/J₀ = bεvσ_p/(qμ_p s).  (27)

Neutrality at threshold requires J ≫ J_sc. The ratio J_sc/J₀ depends on neither L nor N_R, so a change of thickness or centre density leaves the relative width of the neutral current range unchanged.

Diffusion across the slab. A density change of order one over L gives a diffusion-to-drift ratio of order (kT/q)/V. At the minimum this reaches one at

L_D = √[kTμ_p τ_hi/(qC)].  (28)

The drift result for V_M therefore belongs to L ≫ L_D.

Diffusion near the hole contact. On the square-law branch p ∝ x^(−1/2) and E ∝ x^(1/2), so xE = (3/2)V(x/L)^(3/2). The diffusion-to-drift ratio of the holes is kT/(2qxE), which equals one at

x_D = L[kT/(3qV)]^(2/3).  (29)

10. Numbers for a gold-compensated silicon p-i-n slab

The slab has L = 200 µm and T = 300 K. The relative permittivity of silicon is 11.7 (compiled value, Ioffe Institute). The gold centres are represented by the model acceptor, and the following parameters are assumed:

μ_p = 450 cm²/(V s), b = 3
v = 10⁷ cm/s, σ_p = 10⁻¹⁵ cm², s = 0.01
N_R = 10¹⁶ cm⁻³, n₀ = 2 × 10¹² cm⁻³

The results below are those of this model.

Scales. The lifetimes are τ_lo = 10.0 ns and τ_hi = 1000 ns. The units of the characteristic are V₀ = 0.889 V and J₀ = 32.0 A/cm². The constants are A₀ = 0.137, B₀ = 0.0297 and C = 1.58.

Threshold. Equation (9) gives V_th = 44.4 V. The condition for an initial fall at n₀ = 0 is s < 1.20, which the assumed s meets.

Maximum. Here A₀ j_Ω = 0.00822, so the small-density form applies. Equation (25) gives V_pk = 37.9 V at J = 8.66 A/cm². The integrals (5), taken at the value of ρ that (24) assigns to this current, give 37.3 V at 8.51 A/cm².

Minimum. Equation (15) gives V_M = 1.41 V, and the first-order form (19) gives 1.46 V at J = 227 A/cm². With ρ_M = s/κ_M = 0.0331, the integrals (5) give three points of the characteristic:

ρ = ρ_M/4: J = 199 A/cm², V = 1.476 V
ρ = ρ_M: J = 226 A/cm², V = 1.451 V
ρ = 2ρ_M: J = 253 A/cm², V = 1.500 V

The middle voltage is the lowest of the three, so a minimum of the curve lies between the outer currents. The voltage ratio V_th/V_M with (19) is 30.5, compared with σ_p/σ_n = 100.

High-current branch. At a bias of 3 V the first two terms of (20) give J = 1150 A/cm².

Crossovers in current density:

ohmic law to threshold plateau, J_Ω: 1.92 A/cm²
neutrality at threshold, J_sc: 1.38 A/cm²
falling branch to square law, J₀/A₀: 234 A/cm²

At the current of the maximum from (25), the threshold field gives a space charge at x = L equal to 0.160 of the electron charge.

Crossovers in the other parameters:

small to large residual density, n₀ = sN_R/(bA₀): 2.43 × 10¹⁴ cm⁻³

diffusion to drift at the minimum, L_D: 27.1 µm
diffusion zone at the hole contact at 3 V, x_D: 4.04 µm

Doubling L at fixed material parameters multiplies V_th and V_M by 4 and J₀/A₀ by 2, and leaves V_th/V_M unchanged. Doubling N_R at fixed θ multiplies V_th and V_M by 2 and J₀/A₀ by 4. Doubling σ_p at fixed σ_n doubles V_th and leaves the leading V_M and the square law unchanged.